Slowing of oxygen diffusion by reversible trapping at immobile solute

**The setting**

A metal contains a uniform fraction S = 0.01 of a substitutional solute that attracts oxygen. Dissolved oxygen is either free, and then diffuses with diffusivity D, or bound to a solute atom, and then does not move. The solute itself is immobile, each solute atom holds at most one oxygen, and no oxide has formed.

Let f be the free oxygen, b the bound oxygen and c = f + b the total, all counted per host atom. Binding is reversible, with the dimensionless equilibrium constant

K = b/[f(S − b)] = 500.

The factor S − b is the solute still unoccupied. Exchange between the free and bound states is taken to be fast compared with diffusion, so this relation holds at every point and time.

**Part (a). Find the bound oxygen as a function of f, and its dilute limit.**

*Answer.* Multiply the definition of K by f(S − b) and collect the terms in b:

b = KSf − Kfb

b(1 + Kf) = KSf

b = KSf/(1 + Kf).

The occupied fraction of the solute is b/S = Kf/(1 + Kf), so Kf measures trap filling. If Kf ≪ 1, the denominator is close to one and

b ≈ KSf = 500 × 0.01 × f = 5f.

For each free oxygen atom there are five bound ones. Although nearly all traps are empty, most of the oxygen is trapped: the two statements concern different populations.

**Part (b). Derive the diffusion equation for the total oxygen, and calculate the factor by which trapping slows diffusion.**

*Answer.* Let R_ex be the net rate at which free oxygen becomes bound. The two balances are

∂f/∂t = D ∂²f/∂x² − R_ex

∂b/∂t = R_ex.

There is no diffusion term in the second equation because bound oxygen is immobile. Adding the equations cancels the exchange:

∂(f + b)/∂t = D ∂²f/∂x².

Local equilibrium makes b a function of f, so ∂b/∂t = (db/df) ∂f/∂t. From part (a), the quotient rule gives

db/df = [KS(1 + Kf) − KSf·K]/(1 + Kf)² = KS/(1 + Kf)².

Hence

[1 + KS/(1 + Kf)²] ∂f/∂t = D ∂²f/∂x².

The bracket is the local slowing factor. In the dilute limit it becomes the constant

R = 1 + KS = 1 + 5 = 6.

In the same limit c = Rf. Substituting f = c/R into the summed balance gives

∂c/∂t = (D/R) ∂²c/∂x²

D_eff = D/(1 + KS) = D/6.

**Trapping slows oxygen diffusion by a factor of 6.** An oxygen atom is free for one sixth of the time, on average, and moves only then.

If KS ≪ 1, trapping hardly matters. If KS ≫ 1 with the traps still nearly empty, D_eff ≈ D/(KS). If instead both Kf ≫ 1 and KS/(1 + Kf)² ≪ 1, the traps are nearly full, most added oxygen stays free, and a small disturbance spreads with a diffusivity close to D.

The local factor was tested by integrating the two separate balances with a finite exchange rate and following the decay of a 1% cosine wave on a uniform background. For Kf = 0.0005, 0.5 and 2 the measured slowing was 5.997, 3.223 and 1.556; the formula gives 5.995, 3.222 and 1.556. The small excess comes from the 60-cell mesh and the finite exchange rate.

**Part (c). A foil of thickness L is initially free of oxygen. From t = 0 the free oxygen is held at f₀ on the entry face, x = 0, and at zero on the exit face, x = L, with Kf₀ ≪ 1. Find the steady flux and the time lag of permeation. Which of them does trapping change?**

*Answer.* The time lag is the intercept on the time axis of the straight line that the accumulated outflow approaches at late times. The flux is J = −D ∂f/∂x; multiplying it by the number of host atoms per volume would give atoms per area and time.

Start from R ∂f/∂t = D ∂²f/∂x², multiply by x and integrate across the foil. Integration by parts gives

R d/dt ∫₀ᴸ x f dx = D[x ∂f/∂x − f]₀ᴸ.

At x = L the bracket is L ∂f/∂x, since f(L) = 0. At x = 0 it is −f₀. The right side is therefore DL(∂f/∂x at L) + Df₀ = −LJ(L,t) + Df₀, and

J(L,t) = Df₀/L − (R/L) d/dt ∫₀ᴸ x f dx.

Integrate from time zero, when the foil is empty. The accumulated outflow is

Q(t) = Df₀t/L − (R/L) ∫₀ᴸ x f dx.

At late times f approaches the steady solution f₀(1 − x/L), for which

∫₀ᴸ x f dx = f₀(L²/2 − L²/3) = f₀L²/6.

Therefore

Q(t) → (Df₀/L)[t − RL²/(6D)].

The steady flux is Df₀/L, independent of R. The time lag is RL²/(6D), six times its trap-free value. In a steady state the traps capture and release oxygen at equal rates, so they no longer take oxygen from the flux.

This comparison holds f₀ fixed. If the total oxygen c₀ at the entry face were held fixed instead, then f₀ = c₀/6 and the steady flux would be D_eff c₀/L, one sixth of the trap-free value. The boundary condition must be named before one says whether trapping reduces permeation.

Integration of the separate balances, with Kf₀ = 0.0005 and a release rate of 1000 D/L², gave time lags of 0.1667 L²/D without traps and 0.9999 L²/D with them. The last digit carries the error of the 60-cell mesh: integrating the steady profile exactly gives 0.9998 L²/D, slightly below 1 because the traps are slightly filled. The steady flux was 1.000 Df₀/L in both cases. These lags do not test whether exchange is fast: the summed balance and the final steady state fix them, whatever the release rate. Slow exchange shows instead as an earlier rise of the exit flux.

**Part (d). Evaluate the time lags for a 100 µm foil with D = 2 × 10⁻⁷ cm²/s and f₀ = 10⁻⁶. Is the dilute limit justified, and is exchange fast enough?**

*Answer.* These values suit oxygen in niobium with 1% titanium at 1200 K. The diffusivity is a rough typical value; K is the value set in the question, not a measured titanium–oxygen constant. The face concentrations are idealized too: the oxygen pressure in equilibrium with f₀ is far below that of any attainable vacuum, so pumping alone would not hold the exit face at zero. A real experiment would need a strong oxygen absorber there and a controlled oxygen source at the entry.

With L = 10⁻² cm,

L²/(6D) = 10⁻⁴/(1.2 × 10⁻⁶) = 83 s without traps

6 × 83.3 s = 500 s with traps.

The effective diffusivity is D_eff = 3.3 × 10⁻⁸ cm²/s.

At the entry face Kf₀ = 5 × 10⁻⁴, so about one solute atom in 2000 is occupied. The local slowing there is 5.995 rather than 6, and the dilute limit is good. The total oxygen is 6 × 10⁻⁶ per host atom.

To estimate the exchange rate, treat a solute atom as a sphere of radius a that captures each oxygen atom reaching it. Far away the oxygen density is n. The steady density is n(1 − a/ρ) at distance ρ, because it satisfies the diffusion equation and vanishes at ρ = a. Its inward flow is 4πρ²D × na/ρ² = 4πaDn. With n_s solute atoms per volume, a free oxygen atom is captured at the rate

ν_c = 4πaDn_s.

Take a as the lattice parameter, roughly 0.33 nm. A body-centred cubic cell has two atoms, so n_s = 2S/a³. The capture time 1/ν_c is then about 2 × 10⁻⁸ s. In dilute equilibrium ν_c f = ν_r b, hence ν_r = ν_c/(KS), and the release time is five times longer, about 1 × 10⁻⁷ s. The choice of radius is rough, so these times hold only to about a factor of two; both are negligible beside 500 s.

For a rough solute diffusivity D_s = 10⁻¹⁶ cm²/s, the solute displacement √(2D_s t) in 500 s is about 3 nm, small compared with the foil thickness. Oxygen carried along by moving solute is therefore negligible. The three-dimensional displacement, √(6D_s t) ≈ 5.5 nm, exceeds the mean solute spacing, n_s^(−1/3) ≈ 1.2 nm, so solute atoms can change neighbours during the experiment. This comparison depends on the rough D_s: a value ten times smaller would give a three-dimensional displacement of about 1.7 nm, close to the spacing.

**Part (e). What binding energy does K imply, and how do temperature and neighbouring solute atoms change the answer?**

*Answer.* Oxygen in niobium occupies octahedral sites. There are three per host atom, six nearest to each solute atom, and each site has two nearest host atoms. Let E_b > 0 be the energy lowering at a site beside one solute atom, with no change in vibrational entropy, and let w = exp(E_b/k_BT). For isolated solute atoms and dilute oxygen,

b/f = 6Sw/3 = 2Sw.

Comparison with b/f = KS gives K = 2w. Thus w = 250 and

E_b = k_BT ln(K/2) = 0.1034 eV × ln 250 = 0.57 eV.

At this fixed binding energy, the slowing factor 1 + 2Sw is 9.3 at 1100 K and 4.3 at 1300 K. The factor of 6 belongs to one temperature.

In a random alloy, a site has no solute neighbour with probability (1 − S)², one with probability 2S(1 − S), and two with probability S². Give these sites the Boltzmann weights 1, w and w₂. Then

b/f = [2S(1 − S)w + S²w₂]/(1 − S)².

If a second solute neighbour adds no binding, w₂ = w and

b/f = (4.95 + 0.025)/0.9801 = 5.08,

so the slowing is 6.1. If the two binding energies add, w₂ = w² and

b/f = (4.95 + 6.25)/0.9801 = 11.43,

so the slowing is 12.4. These estimates are 1 + b/f and leave the diffusivity of free oxygen unchanged. The rise from 6 to 6.1 comes from the smaller number of free sites, not from pairs. If instead every saddle between sites keeps its energy, the slowing measured against pure niobium is the mean site weight, (1 − S)² + 2S(1 − S)w + S²w₂, which is 5.96 and 12.2 in the two cases; saddles lowered next to the traps reduce it further, by about 8% if each lies midway between its two sites. Sites between two solute atoms are one in 10⁴, but in the additive case their weight of 62,500 makes them hold more than half of the bound oxygen. These deep sites also fill first: at f₀ = 10⁻⁶ about 2% of them are occupied, which lowers the local slowing from 12.4 to 12.2. Thus a K calculated for isolated solute atoms may fail at 1% solute. A K obtained by measuring the dilute bound-to-free ratio at this composition and temperature, and dividing it by S, already includes the pairs.

**Part (f). Estimate the free oxygen at which TiO would form, and compare the example with real alloys.**

*Answer.* Suppose that free oxygen reaches f_s ≈ 0.02 beside NbO, and that TiO is more stable than NbO by Δ ≈ 1.25 eV per oxygen atom. Both are rough values. Measured from the energy of oxygen in NbO, and with oxygen treated as ideally dilute, its chemical potential is k_BT ln(f/f_s). Titanium, treated as ideal, contributes k_BT ln S. TiO is in equilibrium with the solution when

k_BT ln(f/f_s) + k_BT ln S = −Δ

f_th = (f_s/S) exp(−Δ/k_BT) ≈ 1 × 10⁻⁵.

The chosen f₀ is about ten times smaller. The margin is modest: an error of about 0.25 eV in Δ could remove it, and other oxides, which have thresholds of their own, are not considered here. At the estimated threshold Kf is still only about 0.006, so in this example TiO becomes stable long before the traps at isolated solute atoms fill. Pair sites with additive binding would by then be about one fifth full, with a local slowing near 10.

The threshold tells when oxide can form, not how fast. If titanium is about as dense in the oxide as niobium is in the metal, an oxide sphere of radius r fed by titanium diffusion obeys r dr/dt ≈ SD_s. Hence r ≈ √(2SD_s t), only about 0.3 nm in 500 s with the D_s of part (d). Such a sphere holds fewer than ten titanium atoms, so the continuum law gives no more than an order of magnitude here.

The example's total of six oxygen atoms per million host atoms is far below the content of ordinary commercial niobium, which is roughly from a few hundred to more than a thousand per million, counted by atoms. By this estimate, a 1% titanium alloy with that much oxygen would lie above the threshold. Oxide could then be left from earlier heat treatment or grow during a long one, and where it is present this model, which contains no oxide, is not enough. For a sufficiently pure alloy, the largest correction sized here is that of solute pairs, which could raise the slowing from 6 to about 12. The numerical output gives the remaining values.

Table of computed values

```
Solute fraction S: 0.010 per host atom
Equilibrium constant K: 500 (dimensionless)
Bound/free ratio, dilute limit K*S: 5.000
Slowing factor D/D_eff: 6.000
D_eff/D: 0.1667
Computed lag without traps: 0.16669 L^2/D
Computed lag with traps: 0.99993 L^2/D
Ratio of computed lags: 5.9987
Steady flux without traps: 1.00000 D*f_entry/L
Steady flux with traps: 1.00000 D*f_entry/L
K*f=0.0005: slowing from wave 5.9972, formula 5.9950
K*f=0.5000: slowing from wave 3.2234, formula 3.2222
K*f=2.0000: slowing from wave 1.5561, formula 1.5556
Temperature: 1200 K; k_B*T: 0.10341 eV
Rough free-oxygen diffusivity: 2.00e-07 cm^2/s
Effective diffusivity: 3.333e-08 cm^2/s
Foil thickness: 100 um
Time lag without traps: 83.3 s
Time lag with traps: 500.0 s
Free oxygen at entry: 1.000e-06 per host atom
Bound oxygen at entry: 4.9975e-06 per host atom
Total oxygen at entry: 5.9975e-06 per host atom
Fraction of solute occupied at entry: 4.998e-04
Local slowing at entry: 5.9950
Octahedral sites per host atom: 3
Nearest octahedral sites per solute: 6
Nearest host atoms per octahedral site: 2
Binding energy implied by K: 0.5710 eV
Boltzmann weight of a trap site: 250.0
K from sum over sites: 501.46
Slowing at 1100 K, same binding: 9.260
Slowing at 1300 K, same binding: 4.270
Random pairs, no extra binding: slowing 6.076
Random pairs, additive binding: slowing 12.427
Sampled alloy, no extra binding: 6.063
Sampled alloy, additive binding: 12.372
Rough lattice parameter: 0.33 nm
Estimated capture time: 2.17e-08 s
Estimated release time: 1.08e-07 s
Rough solute diffusivity: 1.0e-16 cm^2/s
Solute displacement in trapped lag: 3.16 nm
Rough oxygen solubility beside NbO: 0.020 per Nb
Rough TiO-NbO stability gap: 1.25 eV per O
Rough free-oxygen threshold for TiO: 1.1e-05 per Nb
K*f at this threshold: 5.6e-03
```
